# Mobility limited by distant random charges under strong static screening

A mobility calculation for a transistor with a high-k gate stack must decide how to treat charges at the far side of the interfacial oxide. One may evaluate the screened matrix element for every oxide thickness and carrier density, or compute one case and rescale it with the cube of the thickness and the three-halves power of the density. The theorem below says when rescaling is justified. The silicon example shows that a thickness exponent close to three does not by itself validate the law's prefactor.

## Setting and theorem

Hartree atomic units are used: $\hbar=e=m_e=4\pi\varepsilon_0=1$. Temperature $T$ is an energy. Carriers of mass $m$ form a thin sheet at $z=0$, with density $n$ and total spin and valley degeneracy $g$. Counting the states inside the Fermi circle gives $n=g\,\pi k_F^2/(2\pi)^2$, so

$$k_F=\sqrt{4\pi n/g}.$$

The half-space $z<0$ has permittivity $\epsilon_1$ and $z>0$ has $\epsilon_2$; their mean is $\kappa=(\epsilon_1+\epsilon_2)/2$. Unit charges of sheet density $N$ lie at $z=d$. Define $q_s=gm/\kappa$, $s=q_sd$ and $K=k_Fd$.

**Assumptions.** (a) One isotropic parabolic subband is occupied and $T=0$. (b) The charges are static and their positions uncorrelated. (c) The carriers screen linearly, in the mean field (random-phase) approximation. (d) Scattering is weak, elastic, and conserves spin and valley. (e) There is no gate or further dielectric boundary.

**Theorem.** In the limit $K\to\infty$, $s\to\infty$, the mobility limited by these charges approaches

$$\mu_0=16\sqrt{\pi g}\;\frac{n^{3/2}d^3}{N}\qquad\left(\text{times } e/\hbar\text{ in SI units}\right).$$

Neither the mass nor the permittivity appears. Both enter the conditions through $s$.

## Lemma 1: the bare potential

*The potential energy at the sheet due to one remote charge has the in-plane Fourier component $V(q)=2\pi e^{-qd}/(\kappa q)$.*

*Proof.* Take like charges; the overall sign will drop out on squaring. Away from the charge, Poisson's equation reads $\phi''=q^2\phi$. The solution is $Ae^{qz}$ for $z<0$, $Be^{qz}+Ce^{-qz}$ for $0<z<d$, and a decaying wave for $z>d$. Above the charge $\phi'+q\phi=0$; just below it this combination equals $2qBe^{qd}$. Since $\phi$ is continuous and $\epsilon_2\phi'$ drops by $4\pi$ across the charge,

$$2qBe^{qd}=\frac{4\pi}{\epsilon_2},\qquad B=\frac{2\pi e^{-qd}}{\epsilon_2q}.$$

At $z=0$ continuity of $\phi$ and of $\epsilon\phi'$ gives $A=B+C$ and $\epsilon_1A=\epsilon_2(B-C)$. Eliminating $C$ yields $A=2\epsilon_2B/(\epsilon_1+\epsilon_2)$, which is the stated $V$. ∎

Setting $d=0$ gives the interaction between carriers, $W(q)=2\pi/(\kappa q)$.

## Lemma 2: static screening

*For $q\le2k_F$ at $T=0$, the screened potential is*

$$U(q)=\frac{2\pi e^{-qd}}{\kappa(q+q_s)}.$$

*Proof.* First-order perturbation theory gives an induced density $-\Pi U$, with

$$\Pi(q)=g\int\!\frac{d^2k}{(2\pi)^2}\,\frac{f_{\mathbf k}-f_{\mathbf k+\mathbf q}}{E_{\mathbf k+\mathbf q}-E_{\mathbf k}}.$$

In the second term substitute $\mathbf k\to-\mathbf k-\mathbf q$. The occupation becomes $f_{\mathbf k}$ and the denominator changes sign, so this term equals the first. The split integrals are principal values. With $E_{\mathbf k+\mathbf q}-E_{\mathbf k}=(q^2+2kq\cos\varphi)/2m$,

$$\Pi=\frac{4gm}{(2\pi)^2}\int_0^{k_F}\!k\,dk\;P\!\!\int_0^{2\pi}\!\frac{d\varphi}{q^2+2kq\cos\varphi}.$$

Write $a=q^2$, $b=2kq$ and $t=\tan(\varphi/2)$. The angular integral becomes

$$P\!\int_{-\infty}^{\infty}\frac{2\,dt}{(a+b)+(a-b)t^2}.$$

For $a>b$ it equals $2\pi/\sqrt{a^2-b^2}$. For $a<b$ it is proportional to $P\int dt/(c^2-t^2)$ with $c^2=(b+a)/(b-a)$. The antiderivative $\ln|(c+t)/(c-t)|/2c$ vanishes at both ends, and its divergences cancel across each pole, so the integral is zero. Only $k<q/2$ contributes, and these states are all occupied when $q\le2k_F$. Hence

$$\Pi=\frac{2gm}{\pi q}\int_0^{q/2}\frac{k\,dk}{\sqrt{q^2-4k^2}}
=\frac{2gm}{\pi q}\,\frac q4=\frac{gm}{2\pi}.$$

The induced charge adds $-W\Pi U$ to $V$. Thus $U=V/(1+\Pi W)$, and $\Pi W=gm/(\kappa q)=q_s/q$ gives the result. ∎

Elastic scattering on the Fermi circle has $q\le2k_F$, so the constant $\Pi$ suffices for the whole rate. When $q\ll q_s$,

$$U(q)\to\frac{e^{-qd}}{\Pi}=\frac{2\pi}{gm}e^{-qd}.$$

The permittivity has cancelled because it weakens the remote charge and the carriers' response by the same factor. "Strong screening" therefore means $q_s\gg q$ at the wave numbers that matter, $q\sim1/d$.

## Lemma 3: the transport rate

*The mobility is $\mu=\tau/m$, with*

$$\frac1\tau=\frac{Nm}{2\pi}\int_{-\pi}^{\pi}(1-\cos\alpha)\,U(q)^2\,d\alpha,\qquad q=2k_F|\sin(\alpha/2)|.$$

*Proof.* In area $S$ the matrix element is $(U/S)\sum_je^{-i\mathbf q\cdot\mathbf R_j}$. For independent uniform positions the cross terms in its squared modulus average to zero when $\mathbf q\ne0$. The $NS$ diagonal terms remain, so the mean square is $NU^2/S$. The golden rule multiplies this by $2\pi\delta(E-E')$, and final states are summed with $S\,m\,dE'd\alpha/(2\pi)^2$. No factor $g$ enters, since spin and valley are conserved. The rate per unit angle is $w(\alpha)=NmU^2/2\pi$.

For a force $F$ along $x$, try $f=f_0+(-\partial f_0/\partial E)Fv\tau\cos\theta$ in the Boltzmann equation

$$Fv\cos\theta\,\frac{\partial f_0}{\partial E}=-\int w(\alpha)\,[f(\theta)-f(\theta+\alpha)]\,d\alpha.$$

Because $w$ is even, the part of $\cos(\theta+\alpha)$ proportional to $\sin\alpha$ integrates to zero. The integral then returns $\cos\theta$ multiplied by $\int w(1-\cos\alpha)d\alpha$, and the trial form solves the equation if this is $1/\tau$. The particle current is

$$g\,\frac{m}{(2\pi)^2}\,v_F^2\tau F\int_0^{2\pi}\cos^2\theta\,d\theta=\frac{gk_F^2}{4\pi m}\tau F=\frac{n\tau}{m}F,$$

so the drift velocity per unit force is $\tau/m$. ∎

## Proof of the theorem

Use $1-\cos\alpha=q^2/(2k_F^2)$ and $d\alpha=dq/[k_F\sqrt{1-q^2/4k_F^2}]$. The two signs of $\alpha$ contribute equally:

$$\frac1\tau=\frac{Nm}{2\pi k_F^3}\int_0^{2k_F}\frac{q^2U(q)^2\,dq}{\sqrt{1-q^2/4k_F^2}}.$$

Lemma 2 gives $U=(2\pi/gm)\,e^{-qd}/(1+q/q_s)$. With $x=qd$,

$$\frac1\tau=\frac{2\pi N}{g^2m\,k_F^3d^3}\,I,\qquad
I=\int_0^{2K}\frac{x^2e^{-2x}\,dx}{(1+x/s)^2\sqrt{1-x^2/4K^2}}.$$

For $x\le K$ the integrand is at most $(2/\sqrt3)\,x^2e^{-2x}$, which is integrable, so the limit may be taken inside. The rest, $K<x<2K$, is at most $4K^2e^{-2K}$ times $\int_0^{2K}dx/\sqrt{1-x^2/4K^2}=\pi K$, and vanishes. Therefore $I\to\int_0^\infty x^2e^{-2x}dx=2!/2^3=1/4$ and

$$\frac1\tau\to\frac{\pi N}{2g^2m\,k_F^3d^3},\qquad
\mu_0=\frac{2g^2k_F^3d^3}{\pi N}.$$

Inserting $k_F^3=8\pi^{3/2}n^{3/2}/g^{3/2}$ gives the theorem. ∎

**Remark: a classical derivation.** The transform of $1/\sqrt{r^2+d^2}$ is $2\pi e^{-qd}/q$. Applying $-\partial/\partial d$ shows that $e^{-qd}/\Pi$ belongs to $U(r)=d/[2\pi\Pi(r^2+d^2)^{3/2}]$. On a straight path with impact parameter $b$ and speed $v=k_F/m$, the integral of $U$ along the path is $d/[\pi\Pi(b^2+d^2)]$. Its derivative with respect to $b$, divided by $v$, is the transverse impulse, so the deflection is

$$\theta=\frac{2bd}{\pi\Pi v k_F(b^2+d^2)^2}.$$

Since $1-\cos\theta\approx\theta^2/2$ and $\int_{-\infty}^{\infty}b^2(b^2+d^2)^{-4}db=\pi/(16d^5)$,

$$\frac1\tau=Nv\int\frac{\theta^2}{2}\,db=\frac{N}{8\pi vk_F^2\Pi^2d^3}=\frac{\pi N}{2g^2m\,k_F^3d^3}.$$

This is the same rate. The force scales as $d^{-3}$ and acts for a time $d/v$, so $\theta\propto d^{-2}$. Squaring and multiplying by the width $d$ of the relevant impact parameters gives $d^{-3}$.

## Corrections and other regimes

**Leading corrections.** With weight $x^2e^{-2x}$, the means are $\langle x\rangle=3/2$ and $\langle x^2\rangle=3$. Expanding the two factors in $I$ gives $1-2\langle x\rangle/s=1-3/s$ and $1+\langle x^2\rangle/8K^2=1+3/8K^2$. Inverting each to leading order,

$$\frac{\mu}{\mu_0}\approx\left(1+\frac3s\right)\left(1-\frac{3}{8K^2}\right).$$

Finite $s$ raises the mobility because the true potential lies below its strong-screening limit $e^{-qd}/\Pi$. At fixed permittivity, removing the screening carriers' response would raise the scattering. A matrix solution of the Boltzmann equation, for the silicon parameters below but with $d=10$ nm and oxide only, gives $\mu/\mu_0=1.150$; the formula gives 1.149.

**Weak screening.** If $K\to\infty$ but $s\to0$, then $U\to2\pi e^{-qd}/(\kappa q)$. The factor $q^2$ in the rate cancels and $\int_0^\infty e^{-2qd}dq=1/(2d)$, so

$$\frac1\tau=\frac{\pi Nm}{\kappa^2k_F^3d},\qquad \mu=\frac{\kappa^2k_F^3d}{\pi Nm^2}\propto n^{3/2}d.$$

The density exponent is unchanged. Observing $n^{3/2}$ therefore does not establish strong screening; in this comparison the separation exponent distinguishes the regimes.

**Nondegenerate carriers.** For $T\gg E_F$ and $q\ll\sqrt{mT}$, the response is $\Pi=\partial n/\partial\mu_c=n/T$, where $\mu_c$ is the chemical potential. If screening is still strong at $q\sim1/d$, $U=(T/n)e^{-qd}$ and

$$\tau(E)=\frac{8\pi n^2d^3(2mE)^{3/2}}{NmT^2}.$$

The transport average has weight $Ee^{-E/T}$, and $\langle E^{3/2}\rangle=\Gamma(7/2)T^{3/2}=(15\sqrt\pi/8)T^{3/2}$. Hence

$$\mu=\frac{30\sqrt2\,\pi^{3/2}n^2d^3}{N\sqrt{mT}}.$$

At fixed temperature the density exponent in this strong-screening limit is now two instead of three halves. Numerical evaluation at $T=100E_F$, $d=40$ nm and nearly ideal screening gives exponents 1.993 for $n$ and 3.000 for $d$. This is a formal test of the limit: the permittivities were scaled down by $10^{-6}$, and at $n=10^{13}$ cm$^{-2}$ in silicon that temperature is about 73,000 K. The screening wave number is now $q_sE_F/T$, so the limit needs $q_sd\,E_F/T\gg1$, which is hard to meet in silicon. For the oxide-only geometry below at 300 K and $n=4\times10^{11}$ cm$^{-2}$ ($T\approx10E_F$), the exponents of $n$ and $d$ are 0.75 and 2.0 at $d=3$ nm, and 1.64 and 2.69 at $d=40$ nm.

**Correlated charges.** If positions are correlated, the mean squared phase sum gains a structure factor $S(q)$, which multiplies $U^2$. If $S$ varies at $q\sim1/d$, it introduces another length and can change the exponents.

## Proposition: a high-k boundary

*Let the charges lie at the boundary between an oxide of thickness $d$ and a thick dielectric of permittivity $\epsilon_3=r\epsilon_2$, $r>1$. In the strong-screening, large-$K$ limit both exponents survive, and $\mu_0$ is multiplied by*

$$A(r)=\frac{r^2-1}{4\,\mathrm{Li}_2(\beta)},\qquad \beta=\frac{r-1}{r+1},\qquad \mathrm{Li}_2(\beta)=\sum_{k\ge1}\frac{\beta^k}{k^2}.$$

*Proof.* Strong screening gives $U=V/(\Pi W)$. The electrostatic response is symmetric between source and observation point, so $V/W$ equals $\phi(d)/\phi(0)$ for a unit charge placed on the sheet. In the oxide, continuity of $\phi$ and $\epsilon\phi'$ at $z=d$ requires

$$\phi(z)=\phi(d)\,[\cosh q(d-z)+r\sinh q(d-z)].$$

Thus $e^{-x}$ is replaced by $1/(\cosh x+r\sinh x)$, whose denominator is $\tfrac12(1+r)e^x(1-\beta e^{-2x})$. Expanding $(1-y)^{-2}=\sum_k k\,y^{k-1}$, the integral that was $1/4$ becomes

$$\frac{4}{(1+r)^2}\sum_{k\ge1}k\beta^{k-1}\int_0^\infty x^2e^{-2kx}dx
=\frac{1}{(1+r)^2}\sum_{k\ge1}\frac{\beta^{k-1}}{k^2}
=\frac{\mathrm{Li}_2(\beta)}{r^2-1},$$

because the integral is $1/(4k^3)$ and $\beta(1+r)^2=r^2-1$. The gain is $1/4$ divided by this value. ∎

The high-k side polarizes and reduces the remote potential relative to the carriers' own interaction. A metal gate at a fixed distance adds a second length, so no pure power of $d$ follows in general.

## A silicon transistor with a thick interlayer

Consider a silicon (100) n-channel at 4 K, with 3 nm of SiO$_2$ and 2 nm of HfO$_2$ under a metal gate. Rough typical inputs are $g=4$, $m=0.19$, permittivities 11.7, 3.9 and 20, $n=10^{13}$ cm$^{-2}$ and $N=5\times10^{12}$ cm$^{-2}$. In SI units the law reads

$$\mu_0=16\sqrt{4\pi}\;\frac{(10^{17})^{3/2}(3\times10^{-9})^3}{5\times10^{16}}\;\frac e\hbar=1.47\ \mathrm{m^2/Vs},$$

or about 14,700 cm$^2$/Vs. Here $k_F=0.560$ nm$^{-1}$ and $q_s=1.84$ nm$^{-1}$, so $K=1.68$ and $s=5.52$: neither is very large. The correction factors are $1+3/5.52=1.54$ and $1-3/(8\times1.68^2)=0.87$, giving 19,700 cm$^2$/Vs. The full integral for the oxide-only geometry gives 19,900.

Adding parts of the stack in turn changes the model mobility as follows:

| Geometry at $T=0$ | Mobility (cm$^2$/Vs) |
|---|---:|
| Oxide only | $2.0\times10^4$ |
| With thick HfO$_2$ | $1.5\times10^5$ |
| With 2 nm HfO$_2$ and gate | $3.2\times10^5$ |
| With channel depth as well | $8.1\times10^5$ |

For $r=5.13$ the proposition gives $A=7.5$, close to the first increase. The last step places the thin sheet at the mean depth of a triangular-well estimate, 1.27 nm below the interface. The final value is 55 times the simple law. It is an overestimate even within the model's other assumptions: carriers spread over the width of the well interact less strongly than carriers in a thin sheet, so they screen the remote charges less well. In addition, the remote potential averaged over the well exceeds its value at the mean depth, because $e^{-qz}$ is convex in $z$. Replacing the thin sheet by the Airy ground-state density of the same well gives $5.5\times10^5$ cm$^2$/Vs, or 37 times the law.

The local exponents of $d$ and $n$ are 2.85 and 1.62 for oxide only, and 2.97 and 1.64 for the full stack, with HfO$_2$ thickness and channel depth held fixed. For oxide only, finite $s$ lowers the $d$ exponent (to 2.63 acting alone) while finite $K$ raises it (to 3.22 acting alone). The correction formula gives these signs but a combined exponent of 2.95 rather than 2.85, and the finite-$K$ effect changes sign below $K\approx1.3$. In the full stack the compensation is different: the gate raises the exponent to 3.70 and the fixed channel depth brings it back to 2.97. If the depth follows the triangular-well scaling $n^{-1/3}$, the full-stack $n$ exponent falls from 1.64 to 1.32. An exponent near three can thus result from compensation, and it does not validate the prefactor.

At 4 K, $T/E_F=0.0055$, so $T=0$ is adequate. At 300 K the ratio is 0.41, and the one-subband full-stack value rises to $1.3\times10^6$ cm$^2$/Vs with phonons omitted. Higher subbands can hold a sizeable share of the carriers at this temperature, depending on the depletion charge, so the number shows only the thermal trend of the model. The rise agrees in sign with the low-temperature expansion of the law: $\tau\propto E^{3/2}$ gives a factor $1+(5\pi^2/8)(T/E_F)^2$, while the loss of long-wave screening is exponentially small. At 300 K this expansion is no longer quantitative.

Several assumptions can be sized:

- The Fermi energy, 63 meV, lies below the triangular-well estimates of the next levels, 101 and 110 meV. This does not settle the matter: the self-consistent potential flattens away from the interface, which lowers those levels. With little depletion charge in the silicon they can reach the Fermi energy or fall below it. One occupied subband at 4 K is therefore an assumption that requires enough depletion charge. In a self-consistent Hartree well with a hard wall and all carriers in the lowest subband, the next levels lie at 35 and 37 meV for a depletion charge of $10^{11}$ cm$^{-2}$. They reach the Fermi energy near $10^{12}$ cm$^{-2}$.
- A Hubbard local-field estimate of exchange in the screening lowers the oxide-only result from 19,900 to 15,600 cm$^2$/Vs.
- In the strong-screening limit of the oxide-only geometry, each charge induces a density component of magnitude $\Pi U=e^{-qd}$; finite $s$ makes it smaller. The relative rms density fluctuation in this limit is therefore $\sqrt{N/8\pi}/(nd)=0.15$, which supports linear screening.
- For the potential $U(r)$ of the classical remark, the peak value times the passage time $d/v$ is $1/(gk_Fd)=0.15$ rad, and the law gives $k_F$ times the transport mean free path as 304. Forward scattering inflates that number. With the single-particle lifetime (no $1-\cos\alpha$ factor), the oxide-only value is about 31. These figures support weak scattering.
- The oxide field due to the channel charge alone is 4.6 MV/cm, below a rough breakdown scale of 10 MV/cm. With this field, a 3.1 eV barrier and tunnel mass 0.5, the estimated tunnelling factor is $10^{-14}$. Depletion charge in the silicon raises both values.

The 3 nm interlayer represents a thick-oxide device; advanced logic transistors have roughly 0.5 to 1 nm, where $K<1$ at this density and the law does not apply. Real silicon channels at this density have room-temperature mobilities of roughly a few hundred cm$^2$/Vs. The model leaves out phonons, interface roughness and charges near the channel. Its very large values mean that these particular remote charges would contribute little to the total scattering, not that the device would have such a mobility. The remaining numerical checks are in the numerical output.

## Numbers as computed

```
carrier density n: 1.00e+13 cm^-2
remote charge density N: 5.00e+12 cm^-2
distance d (oxide thickness): 3.00 nm
HfO2 thickness: 2.00 nm
degeneracy g, in-plane mass, normal mass: 4, 0.19, 0.916
permittivities Si, SiO2, HfO2: 11.7, 3.9, 20.0
mean permittivity kappa: 7.80
Fermi wave number kF: 0.560 nm^-1
screening wave number qs: 1.841 nm^-1
kF d: 1.681
qs d: 5.524
Fermi energy: 63.0 meV
kT/EF at 4 K: 0.0055
kT/EF at 300 K: 0.410
test: Poisson solution / formula: 1.000000
test: polarizability sum / constant: 1.000000
test: random phase factor: 1.011
test: Boltzmann matrix / law, d=10 nm: 1.1503
corrected formula / law, d=10 nm: 1.1490
test: classical impulse / law: 1.00000
test: ideal screening / law, d=40 nm: 0.99925
powers of d, n, strong screening: 3.001, 1.501
powers of d, n, weak screening: 1.002, 1.500
powers of d, n, nondegenerate: 3.000, 1.993
permittivity ratio r: 5.128
high-k gain A(r), closed form: 7.486
high-k gain, quadrature at d=40 nm: 7.482
mobility, law: 14715 cm2/Vs
mobility, law: 1.471 m2/Vs
mobility, + finite kF d: 12428 cm2/Vs
mobility, + finite screening: 19914 cm2/Vs
corrected formula, d=3 nm: 19695 cm2/Vs
same with exchange in screening: 15623 cm2/Vs
mobility, + thick HfO2 (no exchange): 147466 cm2/Vs
mobility, + metal gate: 316214 cm2/Vs
mobility, + channel depth: 805528 cm2/Vs
mobility, full stack at 300 K: 1316370 cm2/Vs
local powers of d, n, oxide only: 2.85, 1.62
local powers of d, n, full stack: 2.97, 1.64
mean channel depth: 1.27 nm
second subband above first: 110 meV
other valleys above first subband: 101 meV
oxide field: 4.64 MV/cm
oxide barrier, tunnel mass: 3.1 eV, 0.5
tunnelling factor through oxide: 1.2e-14
rms density fluctuation / n: 0.149
scattering phase of one charge: 0.149 rad
kF times mean free path, law: 304
```
